Missing contacts and the lower Poisson tail

1. Model and statement

A contact hole in an organic resist receives a finite number of extreme-ultraviolet photons. Let X be the number absorbed in the resist volume under the hole. The contact opens if X > k and is missing if X ≤ k, where k is a positive integer. Three premises fix the statistics: the number of incident photons is Poisson distributed with mean N₀, each photon is absorbed with the same probability a, and absorptions are independent of each other.

The absorbed count is then also Poisson distributed. The incident count has the generating function exp[N₀(s − 1)]. Each incident photon contributes a factor 1 − a + az, where z marks an absorbed photon. Setting s = 1 − a + az gives

G(z) = exp[N₀a(z − 1)] = exp[N(z − 1)], with N = aN₀.

This is the generating function of a Poisson variable with mean N, so

p_j = Prob(X = j) = e^(−N) N^j / j!.

Write q = k/N and take 0 < q < 1, so that the threshold lies below the mean. The failure probability is

P = p_0 + p_1 + … + p_k.

Define the rate function and the asymptotic form

L(q) = 1 − q + q ln q,
A = exp[−N L(q)] / [(1 − q) √(2πqN)].

The claim is that P/A → 1 as k → ∞ at fixed q, with N = k/q. The rate function is positive for 0 < q < 1, because L(1) = 0 and L′(q) = ln q < 0. The failure probability therefore falls exponentially with N at fixed q.

2. First derivation: summing the terms below the threshold

The largest term of the sum is p_k, since p_(j−1)/p_j = j/N < 1 for every j ≤ k. Measure the other terms against it. For 0 ≤ m ≤ k,

p_(k−m)/p_k = k(k − 1)…(k − m + 1)/N^m = q^m w_m,
w_m = (1 − 0/k)(1 − 1/k)…(1 − (m − 1)/k), w_0 = 1.

Hence P = p_k S, where S is the sum of q^m w_m from m = 0 to k.

Upper bound. Every factor in w_m is at most 1, so w_m ≤ 1. Extending the geometric sum to infinity adds positive terms, and

S ≤ 1 + q + q² + … = 1/(1 − q).

Lower bound. For numbers a_i between 0 and 1, induction gives ∏(1 − a_i) ≥ 1 − Σa_i. With a_i = i/k this becomes

w_m ≥ 1 − m(m − 1)/(2k), for 0 ≤ m ≤ k.

For m ≥ k + 1 the right-hand side is at most 1 − (k + 1)/2, which is not positive. Adding those terms to the lower bound therefore does not raise it, and the sum may again run to infinity. Differentiating the geometric series twice gives Σ m(m − 1)q^m = 2q²/(1 − q)³. Thus

S ≥ 1/(1 − q) − q²/[k(1 − q)³].

With r = q/(1 − q), the two bounds combine to

1 − r²/k ≤ (1 − q)S ≤ 1.

At fixed q the left side tends to 1, so S → 1/(1 − q). This is the origin of the factor 1/(1 − q): the terms below the threshold act together as a geometric series of ratio q.

It remains to evaluate p_k. Stirling's formula with its bounds reads, for k ≥ 1,

k! = √(2πk) (k/e)^k e^ε, with 0 < ε < 1/(12k).

Inserting it,

p_k = e^(−N) N^k/k! = exp[−N + k + k ln(N/k)] e^(−ε)/√(2πk).

Since k = qN and ln(N/k) = −ln q, the exponent is

−N + qN − qN ln q = −N(1 − q + q ln q) = −N L(q).

Multiplying p_k by S gives

P = A e^(−ε) (1 − q)S,

and the bounds on ε and S give

A e^(−1/(12k)) (1 − r²/k) ≤ P ≤ A, whenever r² ≤ k.

Both outer members approach A as k → ∞ at fixed q. This proves the claim, and it shows that A is an upper bound on the failure probability at finite k.

The convention at the threshold matters. If a count of exactly k also opened the contact, the failure probability would be P − p_k = P(1 − 1/S). Its ratio to P tends to 1 − (1 − q) = q, so the asymptotic form would carry an additional factor q.

3. Second derivation: a contour integral

This route sums no terms near the threshold and uses no approximation to a factorial. Let P_n = p_0 + … + p_n be the cumulative probabilities. Multiplication of a power series by 1 + z + z² + … replaces its coefficients by their partial sums. Therefore, for |z| < 1,

Σ P_n z^n = G(z)/(1 − z) = exp[N(z − 1)]/(1 − z).

Cauchy's coefficient formula extracts P = P_k:

P = (1/2πi) ∮ exp[N(z − 1)] / [(1 − z) z^(k+1)] dz,

taken anticlockwise around a circle |z| = ρ with 0 < ρ < 1. The pole at z = 1 stays outside.

The integrand equals exp[φ(z)]/[(1 − z)z] with φ(z) = N(z − 1) − k ln z, so N and k enter through φ alone. The saddle point of exp[φ(z)] follows from

φ′(z) = N − k/z = 0, so z = k/N = q.

Because q < 1, the circle of radius q is an allowed contour through the saddle. Put z = q e^(iθ), for which dz/z = i dθ. Then

N(z − 1) − k ln z = Nq e^(iθ) − N − k ln q − ikθ
= −N L(q) + k(e^(iθ) − 1 − iθ),

where Nq = k was used. The probability becomes

P = exp[−N L(q)] J,
J = (1/2π) ∫ from −π to π of exp[k(e^(iθ) − 1 − iθ)] / (1 − q e^(iθ)) dθ.

No approximation has been made. The exponential factor of the result is already separated, and J must supply the prefactor.

Substitute θ = u/√k. For fixed u,

k(e^(iθ) − 1 − iθ) → −u²/2 and 1 − q e^(iθ) → 1 − q.

To take the limit under the integral a common bound is needed. The modulus of the exponential is exp[−k(1 − cos θ)]. On |θ| ≤ π,

1 − cos θ = 2 sin²(θ/2) ≥ 2θ²/π²,

and |1 − q e^(iθ)| ≥ 1 − q. The scaled integrand is thus bounded by exp(−2u²/π²)/(1 − q), which is integrable and independent of k. By dominated convergence,

√k J → (1/2π) · [1/(1 − q)] · ∫ exp(−u²/2) du = 1/[(1 − q)√(2π)],

with the last integral over the whole line. Since k = qN,

P ~ exp[−N L(q)] / [(1 − q)√(2πqN)] = A.

The factor 1/(1 − q) now comes from the accumulating function 1/(1 − z) evaluated at the saddle, and 1/√(2πqN) comes from the Gaussian integral across it.

The same integral gives the first correction. Outside |θ| ≤ k^(−2/5), the bound above makes the contribution smaller than any fixed power of 1/k. Inside this interval, Taylor expansion gives

exponent = −u²/2 − iu³/(6√k) + u⁴/(24k) + …,
1/(1 − q e^(iθ)) = [1/(1 − q)] [1 + iru/√k − (r + 2r²)u²/(2k) + …].

After expansion of the exponential, the terms of order 1/√k are odd in u and integrate to zero. The terms of order 1/k are

u⁴/24 − u⁶/72 + ru⁴/6 − (r + 2r²)u²/2.

With the Gaussian weight exp(−u²/2)/√(2π), the averages of u², u⁴ and u⁶ are 1, 3 and 15. The sum becomes

1/8 − 5/24 + r/2 − r/2 − r² = −1/12 − r².

Therefore, at fixed q,

P = A [1 − (1/12 + r²)/k + O(1/k²)].

The lower bound of the first derivation has the same expansion through order 1/k, so that bound is sharp to this order.

4. A via as a numerical case

Take a circular via of diameter 24 nm exposed at 60 mJ/cm² with a wavelength of 13.5 nm. The dose is the mean incident energy per area, uniform over the circle. The photon energy hc/λ is 91.8 eV, and the circle receives a mean of N₀ = 1.845 × 10⁴ photons.

The resist is a model layer with an assumed thickness of 40 nm and an assumed absorption coefficient of 0.005 nm⁻¹. For normal incidence without reflection, the Beer–Lambert law gives an absorbed fraction a = 1 − exp(−μt) = 0.181, where μ is the absorption coefficient and t the thickness. The mean absorbed count is N = 3344.

Let the assumed threshold be k = 3000 absorbed photons. Then

q = 0.8972,
L(q) = 0.00548,
N L(q) = 18.3,
A = 7.86 × 10⁻¹⁰.

For comparison, direct addition of p_j from j = k − 400 to j = k gives P = 7.67 × 10⁻¹⁰. The omitted terms amount to less than p_k q^401/(1 − q), a fraction of at most 1.2 × 10⁻¹⁸ of P. The ratio P/A is 0.9764, while the corrected expansion gives 0.9746. These probabilities belong to the model with its assumed absorption and threshold.

The dependence on dose follows from the sum itself. For j ≥ 1, dp_j/dN = p_(j−1) − p_j, and dp_0/dN = −p_0. The sum telescopes to dP/dN = −p_k at fixed k. Hence

d ln P/d ln N = −N p_k/P = −N/S.

Since S ≤ 1/(1 − q), the magnitude of this slope is at least N(1 − q) = N − k, which is 344 for the model via. Reducing the dose by a fraction 0.01 at unchanged threshold lowers N to 3310 and raises q to 0.9062. The asymptotic form then gives a failure probability of 2.31 × 10⁻⁸, larger than before by a factor of 29.4. The threshold stays fixed during this change, so q must be recalculated together with N.

5. What each route assumes

Both routes assume a Poisson count with mean N, a sharp integer threshold k, failure at X ≤ k, and k < N. For a threshold given as a positive noninteger number of photons, k is its integer part, and q is k/N with that integer. If the integer part is zero, the failure probability is e^(−N) directly.

The first route assumes the explicit Poisson terms, their ratios, and Stirling's formula with its bounds. It does not require q to stay fixed. Since r = k/(N − k), its bounds imply

0 ≤ 1 − P/A ≤ 1/(12k) + k/(N − k)².

The asymptotic form therefore holds along any sequence for which k → ∞ and k/(N − k)² → 0. In words, the threshold count must grow, and its distance from the mean must grow faster than √k.

The second route assumes the generating function, its analyticity inside the unit circle, and Cauchy's formula. The condition q < 1 places the saddle inside that circle and keeps the pole at z = 1 outside the contour. The limit and the correction were taken at fixed q, so that 1/(1 − q) stayed bounded as k → ∞. Stirling's formula is not assumed, and the factor √(2π) comes from the Gaussian integral.